# Strain Splitting of the Square-Lattice Van Hove Singularity: a program that tests the result

```python
"""
Result under test: the nearest-neighbour band
    E(x, y) = -2 tx cos x - 2 ty cos y
has two logarithmic van Hove singularities separated by 4|tx - ty|
when tx and ty are non-zero, unequal and of equal sign.
x, y   : Bloch phases along the two lattice vectors
tx, ty : hoppings along those vectors (eV in the example)
td     : diagonal hopping, adding -4 td cos x cos y
tz     : interlayer hopping for planes stacked site over site,
         adding -2 tz cos z
DOS    : density of states per site and per spin
Energies are measured from the site energy.
"""
import numpy as np
from scipy.constants import k as k_joule, e as e_charge
from scipy.integrate import quad
from scipy.optimize import root, brentq, minimize_scalar
from scipy.special import ellipkm1

KB = k_joule / e_charge  # eV/K


def band(x, y, tx, ty, td=0.0):
    return (-2*tx*np.cos(x) - 2*ty*np.cos(y)
            - 4*td*np.cos(x)*np.cos(y))


def critical_points(tx, ty, td=0.0):
    """Search numerically for zero gradients; classify by the Hessian."""
    def f(x, y):
        return band(x, y, tx, ty, td)

    def gradient(p, h=1e-4):
        x, y = p
        return np.array([(f(x+h, y) - f(x-h, y))/(2*h),
                         (f(x, y+h) - f(x, y-h))/(2*h)])

    found = {}
    starts = np.linspace(0.2, 6.0, 8)
    for x0 in starts:
        for y0 in starts:
            sol = root(gradient, [x0, y0])
            if np.max(np.abs(gradient(sol.x))) > 1e-8:
                continue
            x, y = sol.x
            key = tuple(np.round([np.cos(x), np.sin(x),
                                  np.cos(y), np.sin(y)], 4) + 0.0)
            h = 1e-3
            fxx = (f(x+h, y) - 2*f(x, y) + f(x-h, y))/h**2
            fyy = (f(x, y+h) - 2*f(x, y) + f(x, y-h))/h**2
            fxy = (f(x+h, y+h) - f(x+h, y-h)
                   - f(x-h, y+h) + f(x-h, y-h))/(4*h**2)
            found[key] = (f(x, y), fxx*fyy - fxy**2)
    saddles = sorted(v[0] for v in found.values() if v[1] < 0)
    return len(found), saddles


def dos(energy, tx, ty):
    """Elliptic-integral DOS for positive hoppings."""
    p = (energy**2 - 4*(tx - ty)**2)/(16*tx*ty)
    q2 = 1 - p
    if q2 <= 0:
        return 0.0
    pref = 1/(2*np.pi**2*np.sqrt(tx*ty))
    if p >= 0:
        return pref*ellipkm1(p)
    return pref*ellipkm1(-p/q2)/np.sqrt(q2)


def band_grid(tx, ty, n):
    phase = (np.arange(n) + 0.5)*np.pi/n
    return band(phase[:, None], phase[None, :], tx, ty)


def gauss_average(energies, centre, width):
    z = (energies - centre)/width
    return np.mean(np.exp(-z*z/2))/(width*np.sqrt(2*np.pi))


def filling(energy, tx, ty, td=0.0, n=200000):
    """Electrons per site, both spins, at zero temperature."""
    c = np.cos((np.arange(n) + 0.5)*np.pi/n)
    ratio = -(energy + 2*tx*c)/(2*ty + 4*td*c)
    return 2*np.mean(np.arccos(np.clip(ratio, -1, 1)))/np.pi


def strained_hoppings(exx, eyy, exy, t0, a0, power):
    vectors = a0*np.array([[1+exx, exy], [exy, 1+eyy]])
    lengths = np.linalg.norm(vectors, axis=0)
    return lengths, t0*(lengths/a0)**(-power)


# Band from direct diagonalization of a periodic lattice
lx, ly, tx_test, ty_test = 6, 5, 1.0, 0.6
ham = np.zeros((lx*ly, lx*ly))
for i in range(lx):
    for j in range(ly):
        site = i*ly + j
        right = ((i+1) % lx)*ly + j
        above = i*ly + (j+1) % ly
        ham[site, right] -= tx_test
        ham[right, site] -= tx_test
        ham[site, above] -= ty_test
        ham[above, site] -= ty_test
bloch = band(2*np.pi*np.arange(lx)[:, None]/lx,
             2*np.pi*np.arange(ly)[None, :]/ly, tx_test, ty_test)
assert np.allclose(np.linalg.eigvalsh(ham), np.sort(bloch.ravel()),
                   atol=1e-11)

# Saddle separation, including opposite signs and diagonal hopping
for tx, ty, td in [(1, .6, 0), (.7, 1.1, 0), (1, -.6, 0),
                   (-1, -.6, 0), (1, .6, .2), (1, .6, -.2),
                   (1, .6, .28), (1, .6, -.28)]:
    count, saddles = critical_points(tx, ty, td)
    assert count == 4 and len(saddles) == 2
    assert abs(saddles[1]-saddles[0] - 4*abs(abs(tx)-abs(ty))) < 1e-8
    assert abs(np.mean(saddles) - 4*td) < 1e-8
# For |td| between min(tx, ty)/2 and max(tx, ty)/2 another point takes
# over as a saddle: two saddles remain, but their separation is a
# different one
for td in (.32, -.32, .4, -.4):
    count, saddles = critical_points(1, .6, td)
    assert count == 4 and len(saddles) == 2
    separation = saddles[1] - saddles[0]
    assert abs(separation - 4*abs(1 - .6)) > 0.05
    assert abs(separation - (4*1 - 8*abs(td))) < 1e-8

# Elliptic DOS against direct averages over the Brillouin zone
test_grid = band_grid(tx_test, ty_test, 1000)
edge, saddle = 2*(tx_test+ty_test), 2*abs(tx_test-ty_test)
breaks = [-edge, -saddle, 0, saddle, edge]
for centre in (-2.0, -0.8, 0.0, 0.8, 1.5):
    width = 0.15

    def integrand(en):
        z = (en-centre)/width
        return (dos(en, tx_test, ty_test)*np.exp(-z*z/2)
                / (width*np.sqrt(2*np.pi)))
    cuts = sorted(set(breaks + [centre]))
    value = sum(quad(integrand, a, b, limit=200)[0]
                for a, b in zip(cuts[:-1], cuts[1:]))
    assert abs(value - gauss_average(test_grid, centre, width)) < 1e-6

# Logarithmic strength: halving the smearing width adds C ln 2
c_split = 1/(4*np.pi**2*np.sqrt(tx_test*ty_test))
for centre in (-saddle, saddle):
    rise = (gauss_average(test_grid, centre, .01)
            - gauss_average(test_grid, centre, .02))
    assert abs(rise/(c_split*np.log(2)) - 1) < 0.01
iso_grid = band_grid(1.0, 1.0, 1000)
rise = gauss_average(iso_grid, 0, .01) - gauss_average(iso_grid, 0, .02)
assert abs(rise/(np.log(2)/(2*np.pi**2)) - 1) < 0.01

# Interlayer dispersion turns the leading logarithm into a plateau
for s in (0.0, 1.0, 1.8, 2.5):
    cuts = [0, np.arccos(s/2), np.pi] if s < 2 else [0, np.pi]
    mean_log = sum(quad(lambda z: np.log(abs(s-2*np.cos(z))), a, b,
                        limit=200)[0]
                   for a, b in zip(cuts[:-1], cuts[1:]))/np.pi
    assert abs(mean_log) < 1e-6 if s < 2 else mean_log > 0.1

# Worked example
t0, a0, power = 0.30, 4.00, 3
exx, eyy = 0.010, -0.005
lengths, (tx, ty) = strained_hoppings(exx, eyy, 0, t0, a0, power)
count, saddles = critical_points(tx, ty)
assert count == 4 and len(saddles) == 2
split = saddles[1] - saddles[0]
assert abs(split - 4*abs(tx-ty)) < 1e-8
split_linear = 4*power*t0*abs(exx-eyy)

# Small-strain law, equal biaxial strain and pure shear
small = strained_hoppings(exx/1000, eyy/1000, 0, t0, a0, power)[1]
assert abs(4*abs(small[0]-small[1])*1000/split_linear - 1) < 1e-3
for strain in [(0.01, 0.01, 0), (0, 0, 0.01)]:
    same = strained_hoppings(*strain, t0, a0, power)[1]
    assert abs(same[0] - same[1]) < 1e-12

# Filling by phase-space area against the integrated elliptic DOS
half = split/2
n_low, n_mid, n_high = [filling(en, tx, ty) for en in (-half, 0, half)]
added = 2*quad(lambda en: dos(en, tx, ty), 0, half, limit=200)[0]
assert abs(n_mid - 1) < 1e-6
assert abs(n_high - n_mid - added) < 1e-5

# Diagonal and interlayer hopping
td, tz = -0.05, 0.003
count_d, saddles_d = critical_points(tx, ty, td)
assert count_d == 4 and len(saddles_d) == 2
assert abs(saddles_d[1] - saddles_d[0] - split) < 1e-8
fill_d = [filling(en, tx, ty, td) for en in saddles_d]

# Thermal smearing by direct Brillouin-zone averages
film_grid = band_grid(tx, ty, 600)


def thermal_dos(energy, temperature):
    kt = KB*temperature
    return np.mean((1/np.cosh((film_grid-energy)/(2*kt)))**2)/(4*kt)


def peak_count(temperature):
    mesh = np.linspace(-0.08, 0.08, 81)
    g = np.array([thermal_dos(en, temperature) for en in mesh])
    return int(np.sum((g[1:-1] > g[:-2]) & (g[1:-1] > g[2:])))


cold, warm = 30.0, 300.0
peaks_cold, peaks_warm = peak_count(cold), peak_count(warm)
assert peaks_cold == 2 and peaks_warm == 1
best = minimize_scalar(lambda en: -thermal_dos(en, cold),
                       bounds=(0.01, 0.04), method="bounded",
                       options={"xatol": 1e-6})
merge_temperature = brentq(
    lambda temp: thermal_dos(0.001, temp) - thermal_dos(0, temp),
    60, 300, xtol=0.01)
fwhm = 4*np.arccosh(np.sqrt(2))*KB

print(f"Unstrained hopping t0 = {t0:.3f} eV")
print(f"Unstrained lattice spacing a0 = {a0:.3f} angstrom")
print(f"Hopping decay power n = {power} (no unit)")
print(f"Strain exx = {100*exx:.2f} %")
print(f"Strain eyy = {100*eyy:.2f} %")
print(f"Bond length along x = {lengths[0]:.3f} angstrom")
print(f"Bond length along y = {lengths[1]:.3f} angstrom")
print(f"Hopping tx = {tx:.5f} eV")
print(f"Hopping ty = {ty:.5f} eV")
print(f"Absolute hopping difference = {abs(tx-ty):.5f} eV")
print(f"Energy at (pi,0) = {band(np.pi, 0, tx, ty):.5f} eV")
print(f"Energy at (0,pi) = {band(0, np.pi, tx, ty):.5f} eV")
print(f"Band minimum = {band(0, 0, tx, ty):.5f} eV")
print(f"Band maximum = {band(np.pi, np.pi, tx, ty):.5f} eV")
print(f"Singularity separation = {split:.5f} eV")
print(f"Separation in meV = {1000*split:.2f} meV")
print(f"First-order separation = {split_linear:.5f} eV")
print(f"First-order error = {100*(split_linear/split-1):.2f} %")
c_film = 1/(4*np.pi**2*np.sqrt(tx*ty))
print(f"Log coefficient C, each saddle = {c_film:.5f} per eV")
print(f"Log coefficient, unstrained = {1/(2*np.pi**2*t0):.5f} per eV")
print(f"DOS midway between singularities = {dos(0, tx, ty):.4f} per eV")
for offset in (1e-2, 1e-3, 1e-4):
    print(f"DOS {offset:.4f} eV above upper singularity = "
          f"{dos(half+offset, tx, ty):.4f} per eV")
print(f"Filling at lower singularity = {n_low:.4f} electrons/site")
print(f"Filling at midpoint = {n_mid:.4f} electrons/site")
print(f"Filling at upper singularity = {n_high:.4f} electrons/site")
print(f"Diagonal hopping td = {td:.3f} eV")
print(f"Lower saddle with td = {saddles_d[0]:.5f} eV")
print(f"Upper saddle with td = {saddles_d[1]:.5f} eV")
print(f"Separation with td = {saddles_d[1]-saddles_d[0]:.5f} eV")
print(f"Filling at lower saddle with td = {fill_d[0]:.4f} electrons/site")
print(f"Filling at upper saddle with td = {fill_d[1]:.4f} electrons/site")
print(f"Interlayer hopping tz = {tz:.4f} eV")
print(f"Interlayer plateau width = {4*abs(tz):.4f} eV")
print(f"Thermal kernel full width at {cold:.0f} K = {fwhm*cold:.4f} eV")
print(f"Thermal kernel full width at {warm:.0f} K = {fwhm*warm:.4f} eV")
print(f"Smeared DOS peaks at {cold:.0f} K = {peaks_cold} (count)")
print(f"Smeared DOS peaks at {warm:.0f} K = {peaks_warm} (count)")
print(f"Smeared peak separation at {cold:.0f} K = {2*best.x:.4f} eV")
print(f"Smeared DOS at peak, {cold:.0f} K = {-best.fun:.4f} per eV")
print(f"Smeared DOS at midpoint, {cold:.0f} K = "
      f"{thermal_dos(0, cold):.4f} per eV")
print(f"Peak merging temperature = {merge_temperature:.1f} K")
print("success")
```

It prints:

```
Unstrained hopping t0 = 0.300 eV
Unstrained lattice spacing a0 = 4.000 angstrom
Hopping decay power n = 3 (no unit)
Strain exx = 1.00 %
Strain eyy = -0.50 %
Bond length along x = 4.040 angstrom
Bond length along y = 3.980 angstrom
Hopping tx = 0.29118 eV
Hopping ty = 0.30455 eV
Absolute hopping difference = 0.01337 eV
Energy at (pi,0) = -0.02674 eV
Energy at (0,pi) = 0.02674 eV
Band minimum = -1.19144 eV
Band maximum = 1.19144 eV
Singularity separation = 0.05347 eV
Separation in meV = 53.47 meV
First-order separation = 0.05400 eV
First-order error = 0.98 %
Log coefficient C, each saddle = 0.08506 per eV
Log coefficient, unstrained = 0.16887 per eV
DOS midway between singularities = 0.8817 per eV
DOS 0.0100 eV above upper singularity = 0.8919 per eV
DOS 0.0010 eV above upper singularity = 1.1007 per eV
DOS 0.0001 eV above upper singularity = 1.2980 per eV
Filling at lower singularity = 0.9501 electrons/site
Filling at midpoint = 1.0000 electrons/site
Filling at upper singularity = 1.0499 electrons/site
Diagonal hopping td = -0.050 eV
Lower saddle with td = -0.22674 eV
Upper saddle with td = -0.17326 eV
Separation with td = 0.05347 eV
Filling at lower saddle with td = 0.8069 electrons/site
Filling at upper saddle with td = 0.9118 electrons/site
Interlayer hopping tz = 0.0030 eV
Interlayer plateau width = 0.0120 eV
Thermal kernel full width at 30 K = 0.0091 eV
Thermal kernel full width at 300 K = 0.0911 eV
Smeared DOS peaks at 30 K = 2 (count)
Smeared DOS peaks at 300 K = 1 (count)
Smeared peak separation at 30 K = 0.0529 eV
Smeared DOS at peak, 30 K = 1.0328 per eV
Smeared DOS at midpoint, 30 K = 0.8845 per eV
Peak merging temperature = 162.5 K
success
```
